# Freezing the Substrate in Rippled-Film Calculations: Elastic Driving and Its Limits: a numerical check

```python
# Result under test: a coherent film of thickness h on an elastic half-space,
# with surface ripple a*cos(kx), has first-order surface energy density
#   w1 = -S(q) * Lambda * k * a*cos(kx),  Lambda = (1-nu_f)*sigma0^2/mu_f,
# q = k*h. S comes from a 6x6 boundary matrix. Identical materials give S = 1;
# a rigid substrate gives the closed form in rigid_formula().
# c = mu_f/mu_s (c = 0: rigid); nu_f, nu_s: Poisson ratios of film, substrate.
# sigma0: equibiaxial misfit stress; gamma: surface energy.
# Units in the example: nm, GPa, J/m^2 (1 J/m^2 = 1 GPa nm).
import numpy as np
from scipy.constants import Boltzmann
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def modes(s, z, nu):
    """Columns A,B; rows U,W, shear/(mu*k), normal stress/(mu*k)."""
    kap = 3 - 4 * nu
    return np.exp(s * z) * np.array([
        [1, z],
        [-s, kap - s * z],
        [2 * s, 1 - kap + 2 * s * z],
        [-2, s * (kap + 1) - 2 * z]])


def boundary_matrix(q, c, nu_f, nu_s, anchored=True):
    anchor = q if anchored else 0.0
    top = np.hstack([modes(-1, q, nu_f), modes(1, q - anchor, nu_f)])
    bottom = np.hstack([modes(-1, 0.0, nu_f), modes(1, -anchor, nu_f)])
    sub = modes(1, 0.0, nu_s)
    matrix = np.zeros((6, 6))
    matrix[:2, :4] = top[2:]
    matrix[2:, :4] = bottom
    matrix[2:4, 4:] = -c * sub[:2]
    matrix[4:, 4:] = -sub[2:]
    return matrix, top[0]


def driving(q, c, nu_f, nu_s, anchored=True):
    matrix, u_row = boundary_matrix(q, c, nu_f, nu_s, anchored)
    load = np.array([-1.0, 0, 0, 0, 0, 0])
    amp = np.linalg.solve(matrix, load)
    return -(u_row @ amp[:4]) / (1 - nu_f)


def rigid_formula(q, nu):
    kap = 3 - 4 * nu
    return (2 * kap * np.sinh(2 * q) + 4 * q) / (
        2 * kap * np.cosh(2 * q) + 1 + kap**2 + 4 * q**2)


def fem_energy(q, c, nu_f, nu_s, a, nx, nf, ns):
    """Relaxation energy per length of a truly rippled body, found with
    nine-node elements; k = mu_f = sigma0 = 1, clamped at depth 10."""
    t = np.linspace(1, 0, ns + 1)
    edges = np.r_[-10 * np.expm1(3 * t) / np.expm1(3),
                  np.linspace(0, q, nf + 1)[1:]]
    levels = np.empty(2 * len(edges) - 1)
    levels[::2] = edges
    levels[1::2] = (edges[1:] + edges[:-1]) / 2
    width = 2 * nx + 1
    x, z = np.meshgrid(np.linspace(0, np.pi, width), levels)
    z = np.where(z > 0, z * (1 + a * np.cos(x) / q), z)
    ez, ex = np.meshgrid(np.arange(nf + ns), np.arange(nx), indexing="ij")
    ez, ex = ez.ravel(), ex.ravel()
    jz, jx = np.meshgrid(np.arange(3), np.arange(3), indexing="ij")
    conn = ((2 * ez[:, None] + jz.ravel()) * width
            + 2 * ex[:, None] + jx.ravel())
    xe, ze = x.ravel()[conn], z.ravel()[conn]
    film = ez >= ns

    def stiffness(mu, nu):
        lam = 2 * mu * nu / (1 - 2 * nu)
        return np.array([[lam + 2 * mu, lam, 0],
                         [lam, lam + 2 * mu, 0], [0, 0, mu]])

    cmat = np.where(film[:, None, None], stiffness(1.0, nu_f),
                    stiffness(1 / c, nu_s))
    ne = len(ez)
    ke, fe = np.zeros((ne, 18, 18)), np.zeros((ne, 18))
    g = np.sqrt(0.6)
    rule = [(-g, 5 / 9), (0.0, 8 / 9), (g, 5 / 9)]

    def shape(r):
        return (np.array([r * (r - 1) / 2, 1 - r * r, r * (r + 1) / 2]),
                np.array([r - 0.5, -2 * r, r + 0.5]))

    for r, wr in rule:
        for v, wv in rule:
            nr, dr = shape(r)
            nv, dv = shape(v)
            d_r, d_v = np.outer(nv, dr).ravel(), np.outer(dv, nr).ravel()
            xr, xv, zr, zv = xe @ d_r, xe @ d_v, ze @ d_r, ze @ d_v
            det = xr * zv - xv * zr
            assert det.min() > 0
            gx = (np.outer(zv, d_r) - np.outer(zr, d_v)) / det[:, None]
            gz = (np.outer(xr, d_v) - np.outer(xv, d_r)) / det[:, None]
            b = np.zeros((ne, 3, 18))
            b[:, 0, 0::2] = gx
            b[:, 1, 1::2] = gz
            b[:, 2, 0::2] = gz
            b[:, 2, 1::2] = gx
            weight = wr * wv * det
            ke += weight[:, None, None] * (b.transpose(0, 2, 1) @ cmat @ b)
            fe[:, 0::2] += (weight * film)[:, None] * gx
    dof = np.empty((ne, 18), dtype=int)
    dof[:, 0::2], dof[:, 1::2] = 2 * conn, 2 * conn + 1
    size = 2 * x.size
    rows = np.repeat(dof, 18, axis=1).ravel()
    cols = np.tile(dof, (1, 18)).ravel()
    kmat = coo_matrix((ke.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    force = np.bincount(dof.ravel(), weights=fe.ravel(), minlength=size)
    free = np.ones(size, dtype=bool)
    free[:2 * width] = False
    nodes = np.arange(x.size).reshape(x.shape)
    free[2 * nodes[:, 0]] = False
    free[2 * nodes[:, -1]] = False
    keep = np.flatnonzero(free)
    u = spsolve(kmat[keep][:, keep].tocsc(), -force[keep])
    return 0.5 * force[keep] @ u / np.pi


def tangential_compliance(c11, c13, c33, c55):
    """Surface displacement per shear load of an orthotropic half-space."""
    p2 = np.roots([c33 * c55,
                   (c13 + c55)**2 - c11 * c33 - c55**2,
                   c11 * c55]).astype(complex)
    p = np.sqrt(p2)
    u, w = (c13 + c55) * p, c55 * p**2 - c11
    traction = np.array([c55 * (p * u - w), c13 * u + c33 * p * w])
    amp = np.linalg.solve(traction, np.array([-1.0, 0.0]))
    return -(u @ amp).real


# Limits of the matrix solution over seven decades of thickness
q_grid = np.logspace(-4, 3, 71)
err_same = max(abs(driving(q, 1, n, n) - 1)
               for q in q_grid for n in (0.0, 0.22, 0.4))
err_rigid = max(abs(driving(q, 0, n, 0.3) / rigid_formula(q, n) - 1)
                for q in q_grid[q_grid < 100] for n in (0.0, 0.22, 0.4))
assert err_same < 1e-10 and err_rigid < 1e-9
thin = driving(1e-5, 3.0, 0.2, 0.35)
assert abs(thin / (3 * 0.65 / 0.8) - 1) < 1e-3
for q, c in ((1e-3, 1e-3), (3e-3, 1e-3), (1e-3, 3e-3)):
    estimate = (q + c * 0.65) / 0.8
    assert abs(driving(q, c, 0.2, 0.35) / estimate - 1) < 1e-2
cond_max = max(np.linalg.cond(boundary_matrix(q, c, 0.22, 0.22)[0])
               for q in q_grid for c in (0, 1, 3))
assert cond_max < 1e4
cond_good = np.linalg.cond(boundary_matrix(20, 1, 0.22, 0.22)[0])
cond_raw = np.linalg.cond(boundary_matrix(20, 1, 0.22, 0.22, False)[0])
assert cond_raw > 1e4 * cond_good
raw_error = abs(driving(20, 1, 0.22, 0.22, False) - 1)
print(f"Largest |S-1|, identical materials: {err_same:.1e}")
print(f"Largest relative error, rigid limit: {err_rigid:.1e}")
print(f"Largest condition number, anchored: {cond_max:.1f}")
print(f"Condition at kh=20: anchored {cond_good:.1f}, raw {cond_raw:.1e}")
print(f"Error of S at kh=20 with raw modes: {raw_error:.1e}")
for q in (0.01, 1.0):
    print(f"kh={q:.2f}, nu=0.22: S(c=0.01)={driving(q, .01, .22, .22):.5f}, "
          f"S(rigid)={driving(q, 0, .22, .22):.5f}")

# Energy of a truly rippled body, without exponential modes
amp = 0.003
for c in (0.2, 4.0):
    s_mesh = [-4 * fem_energy(0.5, c, 0.2, 0.35, amp, *mesh) / (amp**2 * 0.8)
              for mesh in ((10, 3, 12), (18, 6, 22))]
    s_matrix = driving(0.5, c, 0.2, 0.35)
    assert abs(s_mesh[1] / s_matrix - 1) < 1e-3
    print(f"c={c:.1f}, kh=0.5: S matrix {s_matrix:.5f}, "
          f"elements {s_mesh[1]:.5f}, mesh shift {s_mesh[1]-s_mesh[0]:.1e}")

# Example: rough inputs for Si0.7Ge0.3 on silicon
ge = 0.3
cubic_si = np.array([170.0, 64.0, 80.0])
cubic_ge = np.array([130.0, 48.0, 67.0])
cubic_film = (1 - ge) * cubic_si + ge * cubic_ge
full_misfit = 0.04
misfit = -full_misfit * ge
gamma = 1.5


def hill(c11, c12, c44):
    d = c11 - c12
    mu = ((d + 3 * c44) / 5 + 5 * d * c44 / (4 * c44 + 3 * d)) / 2
    bulk = (c11 + 2 * c12) / 3
    return mu, (3 * bulk - 2 * mu) / (2 * (3 * bulk + mu))


mu_f, nu_f = hill(*cubic_film)
mu_s, nu_s = hill(*cubic_si)
c = mu_f / mu_s
biaxial = 2 * mu_f * (1 + nu_f) / (1 - nu_f)
sigma0 = biaxial * misfit
lam = (1 - nu_f) * sigma0**2 / mu_f
k0 = lam / gamma
h_rigid = mu_f * gamma / sigma0**2
s_thin = c * (1 - nu_s) / (1 - nu_f)
print("Rough C11,C12,C44 (GPa): Si", *cubic_si, "; Ge", *cubic_ge)
print(f"Ge fraction {ge}, misfit {misfit:.4f}, gamma {gamma} J/m2")
print("Film C11,C12,C44 (GPa):", *np.round(cubic_film, 1))
print(f"Film: mu={mu_f:.2f} GPa, nu={nu_f:.4f}")
print(f"Substrate: mu={mu_s:.2f} GPa, nu={nu_s:.4f}; c={c:.4f}")
print(f"Biaxial modulus {biaxial:.1f} GPa, sigma0 {sigma0:.3f} GPa")
print(f"Lambda {lam:.5f} GPa, k0 {k0:.5f} 1/nm")
print(f"Thin-film limit of S: {s_thin:.4f}")
print(f"Rigid-substrate threshold thickness: {h_rigid:.2f} nm")


def neutral(h, compliance):
    """Neutral k/k0, or nan when no unstable band exists."""
    def balance(x):
        return driving(x * k0 * h, compliance, nu_f, nu_s) / x - 1
    return brentq(balance, 1e-6, 4) if balance(1e-6) > 0 else np.nan


def fastest(h, compliance, nu_sub):
    def rate(x):
        return x**3 * driving(x * k0 * h, compliance, nu_f, nu_sub) - x**4
    best = minimize_scalar(lambda x: -rate(x), bounds=(0.01, 1.5),
                           method="bounded", options={"xatol": 1e-10})
    grid = np.linspace(0.01, 1.5, 150)
    slopes = np.sign(np.diff([rate(x) for x in grid]))
    assert np.count_nonzero(np.diff(slopes)) == 1
    return best.x, -best.fun


x_same, peak_same = fastest(10, 1.0, nu_f)
assert abs(x_same - 0.75) < 1e-5
k_ref = x_same * k0
print(f"Identical materials: neutral wavelength {2*np.pi/k0:.1f} nm, "
      f"fastest {2*np.pi/k_ref:.1f} nm")
thicknesses = (2, 5, 10, 20, 50, 200)
print("At that fastest wavelength: h(nm), kh, S actual, rigid, identical")
for h in thicknesses:
    q = k_ref * h
    print(f"{h:4d} {q:8.4f} {driving(q, c, nu_f, nu_s):8.4f} "
          f"{driving(q, 0, nu_f, nu_s):8.4f} {driving(q, 1, nu_f, nu_f):8.4f}")
print("h(nm), neutral(nm), fastest(nm), peak rate/identical, "
      "rigid neutral(nm; nan=stable)")
x_grid = np.linspace(0.02, 3, 150)
for h in thicknesses:
    for comp in (c, 0.0):
        ratio = [driving(x * k0 * h, comp, nu_f, nu_s) / x for x in x_grid]
        assert np.all(np.diff(ratio) < 0)
    xn, xr = neutral(h, c), neutral(h, 0.0)
    xf, peak = fastest(h, c, nu_s)
    print(f"{h:4d} {2*np.pi/(k0*xn):8.1f} {2*np.pi/(k0*xf):8.1f} "
          f"{peak/peak_same:8.4f} {2*np.pi/(k0*xr):8.1f}")

# Rigid threshold, and its absence for an elastic substrate
for nu in (0.0, 0.22, 0.45):
    q_test = np.logspace(-3, 2, 200)
    scaled = np.array([driving(q, 0, nu, 0.3) * (1 - nu) / q for q in q_test])
    assert np.all(0.99 * scaled < 1) and np.any(1.01 * scaled > 1)
assert abs(neutral(1e-3 * h_rigid, c) / s_thin - 1) < 1e-2

# At neutrality the elastic gain must equal the cost of surface length
h_example = 10
xn = neutral(h_example, c)
k_n = xn * k0
elastic = sigma0**2 / (mu_f * k_n) * np.array([
    fem_energy(k_n * h_example, c, nu_f, nu_s, amp, *mesh)
    for mesh in ((10, 3, 12), (18, 6, 22))])
angle = (np.arange(2000) + 0.5) * np.pi / 2000
surface = gamma * np.mean(np.sqrt(1 + (amp * np.sin(angle))**2) - 1)
gain = -elastic / surface
assert abs(gain[1] - 1) < 1e-3
print(f"h=10 nm, neutral: elastic gain/surface cost {gain[1]:.5f}, "
      f"mesh shift {gain[1]-gain[0]:.1e}")

# Sizes of neglected effects
lame = 2 * mu_f * nu_f / (1 - 2 * nu_f)
near_iso = np.mean([tangential_compliance(lame + 2 * mu_f, lame,
                                          lame + 2 * mu_f, mu_f * (1 + d))
                    for d in (-1e-3, 1e-3)])
assert abs(near_iso * mu_f / (1 - nu_f) - 1) < 1e-4
c11, c12, c44 = cubic_film
biaxial_001 = c11 + c12 - 2 * c12**2 / c11
aniso = []
for c_along in (c11, (c11 + c12 + 2 * c44) / 2):
    comp = tangential_compliance(c_along, c12, c11, c44)
    aniso.append((biaxial_001 / biaxial)**2 * comp * mu_f / (1 - nu_f))
print(f"Cubic (001) biaxial modulus: {biaxial_001:.1f} GPa")
print(f"Cubic/isotropic driving, thick film: [100] {aniso[0]:.3f}, "
      f"[110] {aniso[1]:.3f}")

burgers = 0.38
line = mu_f * burgers**2 * (1 - nu_f / 4) / (4 * np.pi * (1 - nu_f))
h_disl = brentq(lambda h: abs(sigma0) * burgers / 2 * h
                - line * (np.log(h / burgers) + 1), 1, 200)
print(f"60-degree dislocation, b={burgers} nm: "
      f"equilibrium critical thickness {h_disl:.1f} nm")
d_gamma, decay = 0.3, 0.3
wet = [d_gamma / decay**2 * np.exp(-h / decay) / (gamma * k_ref**2)
       for h in (2, 10)]
print(f"Wetting model: {d_gamma} J/m2, decay {decay} nm; "
      f"term/(gamma k^2): 2 nm {wet[0]:.2f}, 10 nm {wet[1]:.1e}")
surface_stress = 1.0
print(f"Surface stress {surface_stress} N/m: traction ratio at k_ref "
      f"{surface_stress*k_ref/abs(sigma0):.4f}")
temp, room, d_alpha, softening = 900.0, 300.0, 1e-6, 6e-5
thermal = (1 + d_alpha * (temp - room) / abs(misfit))**2 - 1
print(f"T={temp:.0f} K, from {room:.0f} K; expansion difference "
      f"{d_alpha:.0e}/K, softening {softening:.0e}/K")
print(f"Driving change: thermal misfit {100*thermal:+.1f}%, "
      f"softening {-100*softening*(temp-room):+.1f}%")
atom_volume = 0.02
mix = Boltzmann * temp / (ge * (1 - ge) * atom_volume * 1e-27) / 1e9
relax = 2 * mu_f * full_misfit**2 * (1 + nu_f)**2 / ((1 - nu_f) * mix)
print(f"Atomic volume {atom_volume} nm3: ideal mixing curvature {mix:.2f} GPa")
print(f"Composition relaxation, ideal mixing: extra compliance at most {100*relax:.1f}%")
print("verified")
```

Output:

```
Largest |S-1|, identical materials: 1.3e-15
Largest relative error, rigid limit: 1.3e-12
Largest condition number, anchored: 36.5
Condition at kh=20: anchored 5.6, raw 2.2e+10
Error of S at kh=20 with raw modes: 2.2e-16
kh=0.01, nu=0.22: S(c=0.01)=0.02289, S(rigid)=0.01282
kh=1.00, nu=0.22: S(c=0.01)=0.76646, S(rigid)=0.76153
c=0.2, kh=0.5: S matrix 0.64414, elements 0.64413, mesh shift 2.3e-05
c=4.0, kh=0.5: S matrix 1.28466, elements 1.28465, mesh shift 6.1e-05
Rough C11,C12,C44 (GPa): Si 170.0 64.0 80.0 ; Ge 130.0 48.0 67.0
Ge fraction 0.3, misfit -0.0120, gamma 1.5 J/m2
Film C11,C12,C44 (GPa): 158.0 59.2 76.1
Film: mu=64.00 GPa, nu=0.2180
Substrate: mu=67.83 GPa, nu=0.2219; c=0.9435
Biaxial modulus 199.4 GPa, sigma0 -2.392 GPa
Lambda 0.06993 GPa, k0 0.04662 1/nm
Thin-film limit of S: 0.9388
Rigid-substrate threshold thickness: 16.77 nm
Identical materials: neutral wavelength 134.8 nm, fastest 179.7 nm
At that fastest wavelength: h(nm), kh, S actual, rigid, identical
   2   0.0699   0.9505   0.0891   1.0000
   5   0.1748   0.9636   0.2181   1.0000
  10   0.3496   0.9772   0.4071   1.0000
  20   0.6993   0.9883   0.6549   1.0000
  50   1.7482   0.9952   0.8763   1.0000
 200   6.9929   1.0000   0.9999   1.0000
h(nm), neutral(nm), fastest(nm), peak rate/identical, rigid neutral(nm; nan=stable)
   2    141.4    188.5   0.8145      nan
   5    139.2    185.4   0.8600      nan
  10    137.2    182.7   0.9104      nan
  20    136.0    181.1   0.9537    253.8
  50    135.2    180.1   0.9808    147.7
 200    134.8    179.7   1.0000    134.8
h=10 nm, neutral: elastic gain/surface cost 0.99999, mesh shift 4.2e-05
Cubic (001) biaxial modulus: 172.8 GPa
Cubic/isotropic driving, thick film: [100] 0.789, [110] 0.713
60-degree dislocation, b=0.38 nm: equilibrium critical thickness 7.9 nm
Wetting model: 0.3 J/m2, decay 0.3 nm; term/(gamma k^2): 2 nm 2.31, 10 nm 6.1e-12
Surface stress 1.0 N/m: traction ratio at k_ref 0.0146
T=900 K, from 300 K; expansion difference 1e-06/K, softening 6e-05/K
Driving change: thermal misfit +10.3%, softening -3.6%
Atomic volume 0.02 nm3: ideal mixing curvature 2.96 GPa
Composition relaxation, ideal mixing: extra compliance at most 13.1%
verified
```
